# Spin stiffness from twisted boundaries in a mean-field band ferromagnet: verification in Python

```python
# Spin stiffness from a twist c(x+L)=exp(i*s*Theta/2)c(x), s=+-1, q=Theta/L, E=E0+rho*V*q^2/2.
# Exact: rho*V = <K> - 2 sum_n |<n|J|0>|^2/(En-E0), J=dH/dq, K=d2H/dq2, band eps(k+s*q/2).
# Hartree-Fock, local U, magnetisation m=n_up-n_dn perpendicular to twist axis, splitting De=U*m:
#   rho = <eps''(fu+fd)/4 - v^2 (fu-fd)/(2 De)>, v=deps/dkx;  magnon hbar*w = D q^2, D=2 rho/m.
# Phi(E)=<v^2(-f')>: rho = (trapezoid average - true average of Phi on [mu-De/2,mu+De/2])/2.
# Lattice tests use t=a=1, per site except the cluster, whose curvatures are those of its total energy.
# The continuum example is in SI.
import numpy as np, sympy as sp
from itertools import combinations
from scipy.optimize import brentq
from scipy.special import expit
from scipy.integrate import quad
from scipy.constants import hbar, m_e, e as qe
pi = np.pi
def rich(fun, h):            # fun(h)=c0+c2*h^2+...; removes the h^2 term
    return (4*fun(h) - fun(2*h))/3

# ---- exact diagonalisation: 3x2 cluster, hopping +t, 5 electrons, large U
def hop(bonds, N, ns=6):     # matrix of sum c+_i c_j for N spinless fermions
    st = [sum(1 << s for s in c) for c in combinations(range(ns), N)]
    ix = {s: a for a, s in enumerate(st)}
    M = np.zeros((len(st), len(st)))
    for s in st:
        for i, j in bonds:
            if (s >> j) & 1 and not (s >> i) & 1:
                r = s ^ (1 << j)
                sg = bin(r & ((1 << j)-1)).count("1") + bin(r & ((1 << i)-1)).count("1")
                M[ix[r | (1 << i)], ix[s]] += (-1)**sg
    return M, st
inner = [(x+1+3*y, x+3*y) for x in (0, 1) for y in (0, 1)]
edge = [(3*y, 2+3*y) for y in (0, 1)]
rung = [(x+3, x) for x in range(3)]
U_ed = 500.0
curv = {}
print(f"cluster 3x2, 5 electrons, U = {U_ed:.0f} t; curvatures in t a^2")
for Nu, Nd in ((3, 2), (4, 1), (5, 0)):
    ops = {}
    for name, b in (("in", inner), ("ed", edge), ("ru", rung)):
        Mu, su = hop(b, Nu); Md, sd = hop(b, Nd)
        ops[name] = (np.kron(Mu, np.eye(len(sd))), np.kron(np.eye(len(su)), Md))
    Dbl = np.diag([float(bin(a & b).count("1")) for a in su for b in sd])
    def H_boundary(theta):
        A = sum(ops["in"]) + sum(ops["ru"]) + np.exp(-0.5j*theta)*ops["ed"][0] + np.exp(0.5j*theta)*ops["ed"][1]
        return A + A.conj().T + U_ed*Dbl
    E, W = np.linalg.eigh(H_boundary(0.0))
    assert abs(E[0] + 3) < 1e-9 and E[1] - E[0] > 1e-3      # member of the S=5/2 multiplet
    Ru = ops["in"][0] + ops["ed"][0]; Rd = ops["in"][1] + ops["ed"][1]
    J = -0.5j*(Ru - Rd); J = J + J.conj().T
    K = -0.25*(Ru + Rd + Ru.T + Rd.T)
    g = W[:, 0]; Jn = W.conj().T @ (J @ g)
    kin = (g.conj() @ K @ g).real
    cor = 2*np.sum(abs(Jn[1:])**2/(E[1:] - E[0]))
    fd = rich(lambda q: 2*(np.linalg.eigvalsh(H_boundary(3*q))[0] - E[0])/q**2, 0.002)
    assert abs(Jn[0]) < 1e-9 and abs(fd - (kin - cor)) < 1e-5
    Mz = (Nu - Nd)/2; curv[Mz] = fd
    print(f"M={Mz}: kinetic {kin:.6f} correlation {cor:.6f} diff {kin-cor:.6f} twist {fd:.6f}")
B = (curv[2.5] - curv[1.5])/4; A = curv[2.5] - 6.25*B
assert abs(B) > 1e-3 and abs(A + 0.25*B - curv[0.5]) < 1e-5
print(f"A + B M^2 from M=3/2,5/2: A = {A:.6f}, B = {B:.6f}, predicts M=1/2: {A+B/4:.6f}")

# ---- simple cubic Hubbard model, self-consistent spiral at kT=0.25 t
T = 0.25
kx = (np.arange(96)+0.5)*2*pi/96 - pi; kp = (np.arange(16)+0.5)*pi/16
KX, KY, KZ = [a.ravel() for a in np.meshgrid(kx, kp, kp, indexing="ij")]
EP = -2*(np.cos(KY) + np.cos(KZ))
eps = lambda q: -2*np.cos(KX + q) + EP
fer = lambda x, t=T: expit(-x/t)
om = lambda x, t=T: -t*np.logaddexp(0, -x/t)
def spiral(q, U, n, lo, hi):
    s = (eps(q/2) + eps(-q/2))/2; d = (eps(q/2) - eps(-q/2))/2
    def at(De):
        R = np.sqrt(De**2/4 + d**2)
        mu = brentq(lambda x: np.mean(fer(s-R-x) + fer(s+R-x)) - n, -60, 60, xtol=1e-14)
        return mu, np.mean((fer(s-R-mu) - fer(s+R-mu))*De/(2*R)), np.mean(om(s-R-mu) + om(s+R-mu))
    De = brentq(lambda x: U*at(x)[1] - x, lo, hi, xtol=1e-14)
    mu, m, O = at(De)
    return O + mu*n + De**2/(4*U), De, mu, m
e0 = eps(0.0); v2 = 4*np.sin(KX)**2; e2 = 2*np.cos(KX)
gx, gw = np.polynomial.legendre.leggauss(60)
print(f"simple cubic, kT = {T} t; rho in t a^2 per site, D in t a^2")
for U, n in ((10.0, 0.5), (16.0, 0.5), (40.0, 1.0)):
    F0, De, mu, m = spiral(0.0, U, n, 0.3, U*n + 0.1)
    fu, fdn = fer(e0-De/2-mu), fer(e0+De/2-mu)
    kin = np.mean(e2*(fu+fdn))/4; cor = np.mean(v2*(fu-fdn))/(2*De); rho = kin - cor
    fd = rich(lambda q: 2*(spiral(q, U, n, 0.98*De, 1.02*De)[0] - F0)/q**2, 0.02)
    assert abs(fd - rho) < 1e-5*cor
    def pole(q):
        num = fu - fer(eps(q)+De/2-mu); den = eps(q) - e0 + De
        return brentq(lambda w: U*np.mean(num/(den-w)) - 1, -0.1, 0.1, xtol=1e-16)
    assert abs(pole(0.0)) < 1e-11
    Drpa = rich(lambda q: pole(q)/q**2, 0.02)
    assert abs(Drpa - 2*rho/m) < 1e-5*2*cor/m
    print(f"U={U:.0f}t n={n}: m {m:.5f} De {De:.5f}t kin {kin:.6f} cor {cor:.6f}")
    print(f"   rho {rho:.6f} spiral {fd:.6f}; 2rho/m {2*rho/m:.6f} RPA pole {Drpa:.6f}")
    if n == 1.0:
        heis = -(4/U)*0.25
        assert abs(fd - heis) < 1e-5*abs(heis)
        print(f"   Heisenberg -J_H S^2 = {heis:.6f}")
        continue
    Phi = lambda x: np.mean(v2*fer(e0-x)*fer(x-e0))/T
    trap = 0.5*((Phi(mu+De/2) + Phi(mu-De/2))/2 - sum(w*Phi(mu+x*De/2) for x, w in zip(gx, gw))/2)
    assert abs(trap - fd) < 1e-5*cor
    qq = 0.02                # twist axis parallel to the magnetisation
    relax = 2*(np.mean(om(eps(qq/2)-De/2-mu) + om(eps(-qq/2)+De/2-mu))
               - np.mean(om(e0-De/2-mu) + om(e0+De/2-mu)))/qq**2
    froz = rich(lambda q: 2*np.mean(fu*(eps(q/2)-e0) + fdn*(eps(-q/2)-e0))/q**2, qq)
    assert abs(relax) < 1e-8 and abs(froz - kin) < 1e-7
    print(f"   Phi form {trap:.6f}; parallel twist relaxed {abs(relax):.0e} frozen {froz:.6f}")
    if U == 16.0: assert fd > 0
mu, De, h = -3.5, 0.1, 0.05
small = np.mean(e2*(fer(e0-De/2-mu)+fer(e0+De/2-mu)))/4 - np.mean(v2*(fer(e0-De/2-mu)-fer(e0+De/2-mu)))/(2*De)
law = rich(lambda x: (Phi(mu+x) - 2*Phi(mu) + Phi(mu-x))/x**2, h)*De**2/24
assert abs(small - law) < 5e-3*abs(law)     # next order is relative O(De^2)
print(f"mu={mu}t De={De}t: rho {small:.4e}, Phi''De^2/24 {law:.4e}")

# ---- chain with neighbour repulsion V: full 2x2 Hartree-Fock, vertex correction
k1 = (np.arange(128)+0.5)*2*pi/128 - pi
def chain(q, U, V, n, t=0.2):
    ker = (U + 2*V*np.cos(k1[:, None] - k1[None, :]))/len(k1)
    h0 = np.zeros((len(k1), 2, 2)); h0[:, 0, 0] = -2*np.cos(k1+q/2); h0[:, 1, 1] = -2*np.cos(k1-q/2)
    S = np.zeros_like(h0); S[:, 0, 1] = S[:, 1, 0] = -U*n/2
    for it in range(2000):
        E, W = np.linalg.eigh(h0 + S)
        mu = brentq(lambda x: 2*np.mean(fer(E-x, t)) - n, -30, 30, xtol=1e-14)
        f = fer(E-mu, t)
        P = np.einsum("kan,kn,kbn->kab", W, f, W)
        Sn = -np.einsum("kl,lab->kab", ker, P)
        if abs(Sn - S).max() < 1e-12: break
        S = Sn
    assert it < 1999
    return 2*np.mean(om(E-mu, t)) + mu*n - 0.5*np.einsum("kab,kba->", S, P)/len(k1), E, f
print("chain U=8t n=0.6 kT=0.2t; rho in t a^2 per site")
for V in (0.0, 1.0):
    F0, E, f = chain(0.0, 8.0, V, 0.6)
    G = np.mean(np.sin(k1)**2*(f[:, 0]-f[:, 1])/(E[:, 1]-E[:, 0]))
    kin = np.mean(2*np.cos(k1)*f.sum(1))/4; bare = kin - 2*G; lad = kin - 2*G/(1-2*V*G)
    fd = rich(lambda q: 2*(chain(q, 8.0, V, 0.6)[0] - F0)/q**2, 0.02)
    assert abs(fd - lad) < 1e-6
    if V: assert bare - fd > 1e-3
    print(f"V={V:.0f}t: G {G:.6f}/t bare {bare:.6f} ladder {lad:.6f} spiral {fd:.6f}")

# ---- parabolic band, contact interaction, T=0
z = sp.symbols("z", positive=True); r = sp.Rational
cf = r(1, 4) - ((1+z)**r(5, 3) - (1-z)**r(5, 3))/(10*((1+z)**r(2, 3) - (1-z)**r(2, 3)))
assert sp.simplify(sp.series(cf, z, 0, 4).removeO() - z**2/36) == 0
n = 1.0e29; kF = (3*pi**2*n)**(1/3); EF = hbar**2*kF**2/(2*m_e); Eu = 2*EF; nd = 1/(3*pi**2)
def cont(q, I, lo, hi):      # units hbar=m=kF=1; transverse momenta integrated as discs
    def bands(mu, De):
        out = np.zeros(3)
        for s in (-1, 1):
            en = lambda k: k*k/2 + q*q/8 + s*np.sqrt(De**2 + (k*q)**2)/2
            if en(0.0) >= mu: continue
            km = brentq(lambda k: en(k) - mu, 0, 5, xtol=1e-15)
            k = km*(gx+1)/2; w = km*gw/(4*pi**2); x = mu - en(k)
            out += [w @ x, -s*(w @ (x*De/np.sqrt(De**2 + (k*q)**2))), -(w @ x**2)/2]
        return out
    def at(De):
        mu = brentq(lambda x: bands(x, De)[0] - nd, -3, 3, xtol=1e-15)
        return mu, bands(mu, De)
    De = brentq(lambda x: I*at(x)[1][1] - x, lo, hi, xtol=1e-15)
    mu, b = at(De)
    return b[2] + mu*nd + De**2/(4*I), De
print(f"n = {n:.1e} m^-3, m* = {m_e:.5e} kg, kF = {kF:.5e} 1/m, EF = {EF:.5e} J")
print(f"hbar^2/m* = {hbar**2/m_e:.5e} J m^2")
print(f"Stoner window I = {4*EF/(3*n):.4e} to {2**(2/3)*EF/n:.4e} J m^3")
for I in (1.7e-47, 2.5e-47):
    if I*n < 2**(2/3)*EF:
        zt = brentq(lambda x: I*n/EF - ((1+x)**(2/3) - (1-x)**(2/3))/x, 1e-3, 0.999, xtol=1e-15)
    else:
        zt = 1.0
    De = I*n*zt; nu, ndn = n*(1+zt)/2, n*(1-zt)/2
    E_up, E_dn = EF*(1+zt)**(2/3), EF*(1-zt)**(2/3)
    kin = hbar**2*n/(4*m_e); cor = hbar**2*(nu*E_up - ndn*E_dn)/(5*m_e*De); rho = kin - cor
    D = 2*rho/(n*zt); Id = I*kF**3/Eu; d0 = De/Eu
    E0, dsc = cont(0.0, Id, 0.9*d0, 1.1*d0)
    assert abs(dsc - d0) < 1e-9*d0
    fd = rich(lambda q: 2*(cont(q, Id, 0.9*d0, 1.1*d0)[0] - E0)/q**2, 0.005)*Eu*kF
    assert abs(fd - rho) < 1e-4*rho
    def pole(q):
        ku, kd = (1+zt)**(1/3), (1-zt)**(1/3)
        wu = ku**3*gw*(1-gx**2)/(8*pi**2); wd = kd**3*gw*(1-gx**2)/(8*pi**2)
        return brentq(lambda w: Id*(wu @ (1/(ku*gx*q + q*q/2 + d0 - w))
                                    - wd @ (1/(kd*gx*q - q*q/2 + d0 - w))) - 1, -0.01, 0.01, xtol=1e-18)
    Drpa = rich(lambda q: pole(q)/q**2, 0.005)*hbar**2/m_e
    assert abs(Drpa - D) < 1e-4*D
    top = E_up/EF
    mean = hbar**2*n/(2*m_e)*quad(lambda x: x**1.5, max(top - De/EF, 0), top)[0]/(De/EF)
    assert abs(0.5*(hbar**2*(nu+ndn)/(2*m_e) - mean) - fd) < 1e-4*rho
    print(f"--- I = {I:.1e} J m^3, I n/EF = {I*n/EF:.5f}, zeta = {zt:.5f}")
    print(f"Delta = {De:.5e} J, E_up = {E_up:.5e} J, E_dn = {E_dn:.5e} J")
    print(f"n_up = {nu:.5e}, n_dn = {ndn:.5e}, m = {n*zt:.5e} m^-3")
    print(f"kinetic = {kin:.5e} J/m, correlation = {cor:.5e} J/m")
    print(f"Phi_up = {hbar**2*nu/m_e:.5e}, Phi_dn = {hbar**2*ndn/m_e:.5e}, mean = {mean:.5e} J/m")
    print(f"rho = {rho:.5e} J/m, spiral energy gives {fd:.5e} J/m, A_ex = {rho/2:.4e} J/m")
    print(f"D = {D:.5e} J m^2 = {D/qe*1e23:.2f} meV A^2, RPA pole {Drpa:.5e} J m^2")
    print(f"q = 1e9 1/m: D q^2 = {D*1e18:.4e} J, RPA pole = {pole(1e9/kF)*Eu:.4e} J")
    print(f"twist pi/2 over 1e-8 m: energy per area = {rho*(pi/2)**2/(2e-8):.4e} J/m^2")
    if zt < 1:
        print(f"weak law hbar^2 n zeta^2/(36 m*) = {hbar**2*n*zt**2/(36*m_e):.4e} J/m")
    else:
        assert abs(kin*(1 - 4*E_up/(5*De)) - fd) < 1e-4*rho
        print(f"saturated factor 1 - 4E_up/(5 Delta) = {1-4*E_up/(5*De):.5f}")
print("no test failed")
```

Printed output:

```
cluster 3x2, 5 electrons, U = 500 t; curvatures in t a^2
M=0.5: kinetic 0.500000 correlation 0.270401 diff 0.229599 twist 0.229599
M=1.5: kinetic 0.500000 correlation 0.180267 diff 0.319733 twist 0.319733
M=2.5: kinetic 0.500000 correlation 0.000000 diff 0.500000 twist 0.500000
A + B M^2 from M=3/2,5/2: A = 0.218332, B = 0.045067, predicts M=1/2: 0.229599
simple cubic, kT = 0.25 t; rho in t a^2 per site, D in t a^2
U=10t n=0.5: m 0.42827 De 4.28275t kin 0.096755 cor 0.102441
   rho -0.005686 spiral -0.005686; 2rho/m -0.026555 RPA pole -0.026555
   Phi form -0.005686; parallel twist relaxed 1e-12 frozen 0.096755
U=16t n=0.5: m 0.50000 De 7.99997t kin 0.082312 cor 0.062500
   rho 0.019812 spiral 0.019812; 2rho/m 0.079250 RPA pole 0.079250
   Phi form 0.019812; parallel twist relaxed 1e-12 frozen 0.082312
U=40t n=1.0: m 1.00000 De 40.00000t kin 0.000000 cor 0.025000
   rho -0.025000 spiral -0.025000; 2rho/m -0.050000 RPA pole -0.050000
   Heisenberg -J_H S^2 = -0.025000
mu=-3.5t De=0.1t: rho 4.0368e-06, Phi''De^2/24 4.0362e-06
chain U=8t n=0.6 kT=0.2t; rho in t a^2 per site
V=0t: G 0.071467/t bare 0.005505 ladder 0.005505 spiral 0.005505
V=1t: G 0.069691/t bare 0.010300 ladder -0.012274 spiral -0.012274
n = 1.0e+29 m^-3, m* = 9.10938e-31 kg, kF = 1.43595e+10 1/m, EF = 1.25868e-18 J
hbar^2/m* = 1.22085e-38 J m^2
Stoner window I = 1.6782e-47 to 1.9980e-47 J m^3
--- I = 1.7e-47 J m^3, I n/EF = 1.35063, zeta = 0.40450
Delta = 6.87653e-19 J, E_up = 1.57856e-18 J, E_dn = 8.90911e-19 J
n_up = 7.02251e+28, n_dn = 2.97749e+28, m = 4.04502e+28 m^-3
kinetic = 3.05213e-10 J/m, correlation = 2.99430e-10 J/m
Phi_up = 8.57345e-10, Phi_dn = 3.63508e-10, mean = 5.98861e-10 J/m
rho = 5.78290e-12 J/m, spiral energy gives 5.78290e-12 J/m, A_ex = 2.8914e-12 J/m
D = 2.85927e-40 J m^2 = 178.46 meV A^2, RPA pole 2.85927e-40 J m^2
q = 1e9 1/m: D q^2 = 2.8593e-22 J, RPA pole = 2.7986e-22 J
twist pi/2 over 1e-8 m: energy per area = 7.1344e-04 J/m^2
weak law hbar^2 n zeta^2/(36 m*) = 5.5488e-12 J/m
--- I = 2.5e-47 J m^3, I n/EF = 1.98621, zeta = 1.00000
Delta = 2.50000e-18 J, E_up = 1.99802e-18 J, E_dn = 0.00000e+00 J
n_up = 1.00000e+29, n_dn = 0.00000e+00, m = 1.00000e+29 m^-3
kinetic = 3.05213e-10 J/m, correlation = 1.95143e-10 J/m
Phi_up = 1.22085e-09, Phi_dn = 0.00000e+00, mean = 3.90287e-10 J/m
rho = 1.10070e-10 J/m, spiral energy gives 1.10070e-10 J/m, A_ex = 5.5035e-11 J/m
D = 2.20140e-39 J m^2 = 1374.00 meV A^2, RPA pole 2.20140e-39 J m^2
q = 1e9 1/m: D q^2 = 2.2014e-21 J, RPA pole = 2.2005e-21 J
twist pi/2 over 1e-8 m: energy per area = 1.3579e-02 J/m^2
saturated factor 1 - 4E_up/(5 Delta) = 0.36063
no test failed
```
